# Average failure rate and end-of-life hazard from cumulative oxide failures

## Problem

A reliability projection for a thin gate oxide says that 100 ppm of the parts will have failed by oxide breakdown after ten years of continuous bias. Failure rates are to be stated in FIT, where one FIT is one failure per \(10^9\) device-hours.

(a) What is the average failure rate over the ten years?

(b) The failure times follow a Weibull distribution with slope \(\beta=1.5\). What is the failure rate of the surviving parts at the end of the ten years?

The following conventions hold. A part fails at its first oxide breakdown. The 100 ppm refers to whole parts, with all their gate area included. Voltage and temperature are constant, and all parts belong to one Weibull population. A year has 365 days. The fraction failed by time \(t\) is \(F(t)\), the surviving fraction is \(S(t)=1-F(t)\), and the service time is \(T=10\) years. Written without an argument, \(F\) means \(F(T)=10^{-4}\).

## A tempting solution

The service time in hours is

\[
T=10\times365\times24\ \text{h}=87\,600\ \text{h}.
\]

The fraction failed, divided by this time, is

\[
\frac{F}{T}=\frac{10^{-4}}{87\,600\ \text{h}}=1.14\times10^{-9}\ \text{h}^{-1}=1.14\ \text{FIT}.
\]

This answers (a). For (b), the argument continues as follows. The Weibull slope describes how the failure times scatter about a characteristic life. That life is not given, and it seems not to be needed, because the projection already says how many parts fail in ten years. Almost all parts are still alive at the end, so the surviving population is practically the original one. The rate at the end of life is therefore also 1.14 FIT.

## Where the argument fails

The answer to (a) is right. Two remarks in the argument for (b) are also right: the characteristic life is not needed, and the loss of parts from the population is negligible. The fault lies in the last step, which puts an average over ten years in place of the rate at one moment.

The number \(F/T\) says how many failures occurred per hour of service. It does not say when they occurred. One hundred failures among a million parts might be spread evenly over the ten years, or they might be crowded toward the beginning or the end. All these histories have the same \(F/T\), but they have different rates in the tenth year. The slope \(\beta\) carries the missing information about timing.

A car journey has the same structure. Distance divided by time gives the mean speed, while the speed on arrival depends on whether the car was accelerating.

## The rate at one moment

The rate asked for in (b) is the hazard \(h(t)\). It is the probability that a part which has survived to time \(t\) fails in the next short interval \(d\), divided by \(d\). The fraction of the original parts failing in that interval is \(F(t+d)-F(t)\), and the fraction still at risk is \(S(t)\). Therefore

\[
h(t)=\lim_{d\to0}\frac{F(t+d)-F(t)}{d\,S(t)}=\frac{1}{S(t)}\frac{dF}{dt}.
\]

Since \(F=1-S\), we have \(dF/dt=-dS/dt\), and

\[
h(t)=-\frac{1}{S}\frac{dS}{dt}=-\frac{d}{dt}\ln S(t).
\]

The minus sign makes the hazard positive, because \(S\) decreases with time. We now integrate from zero to \(t\). All parts work at the start, so \(S(0)=1\) and \(\ln S(0)=0\). The integral is called the cumulative hazard:

\[
H(t)=\int_0^t h(t')\,dt'=-\ln S(t)=-\ln[1-F(t)].
\]

Dividing by the length of the interval gives the time average of the hazard,

\[
\bar h=\frac{1}{T}\int_0^T h(t)\,dt=\frac{H(T)}{T}.
\]

This holds for any continuous distribution of failure times that has a hazard, with \(S(0)=1\) and \(S(T)>0\). For small \(F\), the series of the logarithm gives

\[
H(T)=-\ln(1-F)=F+\frac{F^2}{2}+\cdots .
\]

With \(F=10^{-4}\) this is \(H(T)=1.00005\times10^{-4}\). The average hazard \(H(T)/T\) and the simple quotient \(F/T\) thus differ by a relative amount of about \(F/2=5\times10^{-5}\). Both are 1.14 FIT.

## The Weibull hazard

The Weibull distribution with characteristic life \(\eta\) and slope \(\beta\) has the surviving fraction

\[
S(t)=\exp\left[-\left(\frac{t}{\eta}\right)^{\beta}\right].
\]

Taking the logarithm and changing the sign gives

\[
H(t)=\left(\frac{t}{\eta}\right)^{\beta}.
\]

The hazard is the derivative of \(H\). The power rule brings down a factor \(\beta\) and lowers the exponent by one:

\[
h(t)=\frac{dH}{dt}=\frac{\beta\,t^{\beta-1}}{\eta^{\beta}}.
\]

Writing \(t^{\beta-1}=t^{\beta}/t\) restores the function \(H\) on the right:

\[
h(t)=\frac{\beta}{t}\left(\frac{t}{\eta}\right)^{\beta}=\beta\,\frac{H(t)}{t}.
\]

The quotient \(H(t)/t\) is the average hazard up to time \(t\). At any age, then, the Weibull hazard is \(\beta\) times its own average so far. At \(t=T\) we insert \(H(T)=-\ln(1-F)\):

\[
\boxed{h(T)=\frac{\beta\,[-\ln(1-F)]}{T}\approx\frac{\beta F}{T}\qquad(F\ll1)}
\]

The characteristic life has dropped out, because the known fraction failed at \(T\) fixes the one combination of \(T\) and \(\eta\) that is needed. The numbers are

\[
h(T)=\frac{1.5\times1.00005\times10^{-4}}{87\,600\ \text{h}}=1.71\times10^{-9}\ \text{h}^{-1}\approx1.7\ \text{FIT}.
\]

The answer to (a) is 1.14 FIT and the answer to (b) is 1.7 FIT.

The factor \(\beta\) also has a graphical meaning. For any such continuous distribution, the ratio of the hazard to its average so far is

\[
\frac{h(t)}{H(t)/t}=\frac{t}{H}\frac{dH}{dt}=\frac{d\ln H}{d\ln t}.
\]

This is the local slope of a plot of \(\ln H\) against \(\ln t\), which is the usual Weibull plot. For a Weibull distribution the plot is a straight line of slope \(\beta\). If the plot is curved, the slope at \(t=T\) takes the place of \(\beta\).

## How the failures are spread over the ten years

From \(H(t)=(t/\eta)^\beta\) it follows that \(H(t)=H(T)(t/T)^\beta\). Inserting this in \(h=\beta H/t\) gives

\[
h(t)=\frac{\beta H(T)}{t}\left(\frac{t}{T}\right)^{\beta}
=\frac{\beta H(T)}{T}\left(\frac{t}{T}\right)^{\beta-1}
=h(T)\left(\frac{t}{T}\right)^{\beta-1}.
\]

For \(\beta=1.5\) the hazard grows as the square root of age. After one year it is

\[
h(1\ \text{yr})=1.712\ \text{FIT}\times\sqrt{0.1}=0.54\ \text{FIT}.
\]

It reaches its ten-year average when \(h(t)=H(T)/T=h(T)/\beta\). This requires

\[
\left(\frac{t}{T}\right)^{\beta-1}=\frac1\beta,
\qquad
t=T\,\beta^{-1/(\beta-1)}=\frac{10\ \text{yr}}{1.5^{2}}=4.4\ \text{yr}.
\]

Before this age the average rate overstates the hazard, and after it the average understates the hazard.

The same result can be read as a count of failures. The fraction failing in the tenth year is \(S(9\ \text{yr})-S(10\ \text{yr})\). Since \(H\) is of order \(10^{-4}\), we may use \(S\approx1-H\), and the fraction becomes

\[
H(10\ \text{yr})-H(9\ \text{yr})=H(T)\left(1-0.9^{1.5}\right)=14.6\times10^{-6}.
\]

Of a million parts installed, 14.6 are expected to fail in the tenth year. The tempting solution would give one tenth of the total, which is 10. The end-of-life hazard multiplied by one year gives 15.0 per million. This is slightly more than 14.6 because the hazard is still rising during the tenth year and reaches its final value at the end of it.

## Limiting cases

For \(\beta=1\) the hazard is \(1/\eta\) at all ages. The average and the end-of-life value then agree, apart from the small difference between \(F\) and \(-\ln(1-F)\). This is the case in which the tempting solution is right. It describes parts that do not age: a part that has worked for nine years is as good as a new one.

For \(\beta>1\) the parts wear out, and the end-of-life hazard lies above the average. For \(\beta<1\) the hazard falls with time, and the end-of-life value lies below the average. Such a slope describes early failures, in which the weak parts are removed first.

The approximation \(\beta F/T\) needs a small \(F\). At 100 ppm it is too low by a fraction \(5\times10^{-5}\) of the true hazard. Suppose instead that half of the parts had failed by \(T\). Then \(-\ln(1-F)=\ln2=0.693\), and the true hazard exceeds \(\beta F/T\) by the factor

\[
\frac{\ln2}{0.5}=1.386 .
\]

The reason lies in the difference between \(H\) and \(F\). Since \(h\,dt=dF/S\), the cumulative hazard \(H\) divides each failure by the fraction of parts still alive when it occurs, and this fraction falls from 1 to 0.5. The fraction \(F\) relates every failure to the original number of parts and is therefore smaller.

A similar question arises for the average. One may divide the failures by the hours that the parts actually survived, instead of by \(T\) for each part installed. The mean number of hours survived within the service time is

\[
\int_0^T S\,dt\approx\int_0^T\left[1-H(T)\left(\frac tT\right)^\beta\right]dt
=T\left[1-\frac{H(T)}{\beta+1}\right].
\]

To leading order the average rate rises by the relative amount \(F/(\beta+1)=10^{-4}/2.5=4\times10^{-5}\). At 100 ppm this bookkeeping does not matter. Nor does the length of the year: with 365.25 days the average rate is still 1.14 FIT.

## The characteristic life

Although \(\eta\) was not needed, its size is instructive. Solving \(H(T)=(T/\eta)^\beta\) for \(\eta\) gives

\[
\eta=T\,[H(T)]^{-1/\beta}=10\ \text{yr}\times\left(1.00005\times10^{-4}\right)^{-2/3}\approx4640\ \text{yr}.
\]

At \(t=\eta\) the surviving fraction is \(e^{-1}\), so about 63% of the parts would have failed. This life is no forecast for any product. It is the parameter that places the early tail of the distribution correctly, provided that one Weibull law describes both the tail and the bulk. The large ratio of \(\eta\) to \(T\) shows how far a projection must reach when it starts from the characteristic life and ends at 100 ppm.

## What a real oxide may do to the numbers

As a setting, take an oxide 2.5 nm thick at 1.5 V and 378 K (105 °C). Voltage divided by thickness gives a nominal field of 6 MV/cm, without allowance for the voltage dropped in the gate and the substrate. These are rough typical values for thin SiO\(_2\), and a slope near 1.5 is reasonable at this thickness. Real parts may run at a voltage or temperature other than the one assumed, their slope may be uncertain, and they may fail in more than one way. The estimates below change one of these at a time. In them the hazard at ten years is multiplied by factors between about 0.67 and 3.3.

**Voltage and temperature.** Suppose that harsher conditions divide every failure time by a factor \(A\) and leave the slope unchanged. Then \(\eta\) becomes \(\eta/A\), and

\[
H_A(T)=\left(\frac{AT}{\eta}\right)^\beta=A^\beta H(T),
\qquad
h_A(T)=\frac{\beta H_A(T)}{T}=A^\beta h(T).
\]

The hazard grows by \(A^\beta\), which for \(\beta>1\) is more than the factor by which life is shortened.

For thin oxides the life is often described by a power law \(V^{-n}\) in the gate voltage \(V\), with \(n\) roughly 40. If the supply is 2% too high for the whole ten years, then \(A=1.02^{40}=2.21\) and \(A^{1.5}=3.28\). The cumulative failures rise to 328 ppm and the end-of-life hazard to 5.6 FIT. A voltage error of 30 mV thus matters more than the distinction between average and final rate.

For temperature, take an Arrhenius law with a rough activation energy \(E_a=0.6\) eV, and let the oxide run 10 K hotter at the original voltage. With Boltzmann's constant \(k\),

\[
A=\exp\left[\frac{E_a}{k}\left(\frac{1}{378.15\ \text{K}}-\frac{1}{388.15\ \text{K}}\right)\right]=1.61 .
\]

Now \(A^{1.5}=2.04\). The cumulative failures become 204 ppm and the end-of-life hazard 3.5 FIT.

**Uncertain slope.** The effect of an error in \(\beta\) depends on what is held fixed. If the 100 ppm at ten years is held fixed, the hazard is proportional to \(\beta\), and a slope of 1.3 instead of 1.5 lowers it. A projection that starts from a measured characteristic life holds \(\eta\) fixed instead. The lower slope then gives

\[
H(T)=\left(\frac{T}{\eta}\right)^{1.3}=\left(1.00005\times10^{-4}\right)^{1.3/1.5}=3.41\times10^{-4},
\]

which means 341 ppm failed, and the hazard \(1.3\,H(T)/T\) is 5.1 FIT. The factor \(\beta\) in front has become smaller, but the tail at \(T\ll\eta\) has become much heavier. The second effect wins.

**A second failure mode.** Defects in the oxide can cause early breakdowns with a slope below one. Let two independent modes act on every part. A part survives if it survives both, so the survival probabilities multiply, \(S=S_1S_2\). Their logarithms add, and so do the hazards:

\[
H=H_1+H_2,\qquad h(T)=\frac{\beta_1H_1(T)+\beta_2H_2(T)}{T}.
\]

Let the total remain at 100 ppm, with half of \(H(T)\) from wear-out with \(\beta_1=1.5\) and half from defects with \(\beta_2=0.5\). Then

\[
h(T)=\frac{1.5+0.5}{2}\,\frac{H(T)}{T}=\frac{H(T)}{T}=1.14\ \text{FIT}.
\]

This equals the value from the tempting solution, but the agreement comes from the chosen shares, which make the mean slope equal to one. The hazard is not constant. With \(x=t/T\) it is

\[
h(t)=\frac{H(T)}{2T}\left(1.5\,x^{1/2}+0.5\,x^{-1/2}\right).
\]

It is large at early times because of the second term. Its derivative with respect to \(x\) is proportional to \(0.75\,x^{-1/2}-0.25\,x^{-3/2}\), which vanishes at \(x=1/3\). The hazard therefore falls for the first third of the service time and rises afterwards. If defects affect only a small share of the parts, and much of that share fails within the service time, this two-mode formula has to be replaced by a mixture of populations.

**Progressive breakdown.** In an oxide this thin, the first breakdown may be a small leakage path that grows slowly, and the circuit may go on working for some time. Counting the first breakdown as failure leaves out this remaining life. Its effect on the 1.7 FIT is not estimated here, since it depends on how much leakage the circuit tolerates.

## Use in a reliability budget

Whether 1.14 or 1.7 FIT is the right figure depends on the requirement. If the requirement limits the total number of failures in ten years, the average rate contains the same information as the 100 ppm. If it limits the hazard at every age up to \(T\), the largest value counts, and for \(\beta>1\) this is the value at \(T\). For small \(F\), a limit \(h_{\max}\) then allows the cumulative fraction

\[
F\le\frac{h_{\max}T}{\beta}.
\]

With \(\beta=1.5\), a limit equal to the average rate found in (a) would allow two thirds of the 100 ppm. This condition assumes one Weibull population under constant conditions. With an early-failure mode present, the hazard must also be examined at the beginning of service.

Numerical values quoted here were computed with a short program.
